\section*{From kinetic to thermodynamic control in the network B $\rightleftharpoons$ A $\rightleftharpoons$ C}

A reactant A forms two products, B and C, and both products can return to A. The aim is to find how the ratio B/C moves from a value set by rates to a value set by equilibrium constants, and on which time scales. At each \textbf{Predict} prompt, cover the lines below it and write down your own answer first.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item Every step is first order, with constant positive rate constants. Temperature and catalyst activity are constant.
\item A forms B with constant $k_1$ and C with constant $k_2$. The reverse constants are $k_{-1}$ (B to A) and $k_{-2}$ (C to A).
\item B and C interconvert through A; the model has no direct step between them.
\item The system is closed and starts as pure A. The fractions $a,b,c$ of the total amount satisfy $a+b+c=1$, with $a(0)=1$.
\item From Section 4 on, $k_1$ and $k_2$ are both much larger than $k_{-1}$ and $k_{-2}$. Sections 2 and 3 do not need this.
\end{enumerate}

The formation equilibrium constants are $K_1=k_1/k_{-1}$ and $K_2=k_2/k_{-2}$. Three abbreviations are used:
\begin{equation}
\sigma=k_1+k_2,\qquad k_{\mathrm r}=\max(k_{-1},k_{-2}),\qquad R(t)=\frac{b(t)}{c(t)} .
\end{equation}

The rate equations are
\begin{equation}
\frac{da}{dt}=-\sigma a+k_{-1}b+k_{-2}c,
\label{a}
\end{equation}
\begin{equation}
\frac{db}{dt}=k_1a-k_{-1}b,\qquad \frac{dc}{dt}=k_2a-k_{-2}c .
\label{bc}
\end{equation}

\subsection*{2. The two ends of the ratio}

\textbf{Predict.} What is B/C just after the start, and what is it at equilibrium?

At $t=0$ we have $a=1$ and $b=c=0$. Equation (\ref{bc}) then gives the initial slopes $k_1$ and $k_2$, so $b=k_1t+\dots$ and $c=k_2t+\dots$. Hence
\begin{equation}
\lim_{t\to0}R(t)=\frac{k_1}{k_2}.
\label{start}
\end{equation}

At a steady state both rates in (\ref{bc}) vanish, which requires $b=K_1a$ and $c=K_2a$. Together with $a+b+c=1$ this fixes
\begin{equation}
a_{\mathrm e}=\frac{1}{1+K_1+K_2},\qquad b_{\mathrm e}=K_1a_{\mathrm e},\qquad c_{\mathrm e}=K_2a_{\mathrm e},
\label{eq}
\end{equation}
so the equilibrium ratio is $K_1/K_2$. Section 4 shows that the system does reach this state.

The two ends differ by the factor
\begin{equation}
\frac{k_1/k_2}{K_1/K_2}=\frac{k_{-1}}{k_{-2}} .
\end{equation}
If B returns to A faster than C does, B is over-represented at the start relative to equilibrium.

\subsection*{3. How long does the initial ratio last?}

\textbf{Predict.} Which rate constants can spoil the ratio $k_1/k_2$: the forward ones, the reverse ones, or both?

First we need to know that $a$ stays positive. Write the rate equations as $d\mathbf{x}/dt=G\mathbf{x}$ with $\mathbf{x}=(a,b,c)^{T}$ and
\begin{equation}
G=\left(\begin{array}{ccc}-\sigma&k_{-1}&k_{-2}\\k_1&-k_{-1}&0\\k_2&0&-k_{-2}\end{array}\right).
\end{equation}
Choose a number $\kappa$ at least as large as $\sigma$, $k_{-1}$ and $k_{-2}$. Every entry of $G+\kappa I$ is then non-negative, and $e^{Gt}=e^{-\kappa t}e^{(G+\kappa I)t}$. The power series of the last factor has non-negative terms and begins with the unit matrix. Therefore $b$ and $c$ are non-negative, and $a(t)\ge e^{-\kappa t}>0$.

Now solve the first equation of (\ref{bc}) with the integrating factor $e^{k_{-1}t}$:
\begin{equation}
b(t)=k_1\int_0^t a(s)\,e^{-k_{-1}(t-s)}\,ds .
\label{conv}
\end{equation}
The exponential lies between $e^{-k_{-1}t}$ and 1. With $J(t)=\int_0^t a(s)\,ds>0$ this means
\begin{equation}
k_1J\,e^{-k_{-1}t}\le b\le k_1J,\qquad k_2J\,e^{-k_{-2}t}\le c\le k_2J ,
\end{equation}
where the second pair follows in the same way.

\textbf{Predict.} Divide these bounds. What happens to the unknown integral $J$?

It cancels. The smallest $b$ over the largest $c$, and the largest $b$ over the smallest $c$, give
\begin{equation}
\frac{k_1}{k_2}\,e^{-k_{-1}t}\le R(t)\le\frac{k_1}{k_2}\,e^{k_{-2}t}.
\label{bound}
\end{equation}
The reverse constants alone appear in the exponents. The ratio therefore stays close to $k_1/k_2$ as long as $k_{\mathrm r}t\ll1$.

For kinetic control at high conversion, most of A must also have reacted. Since $k_{-1}b+k_{-2}c\le k_{\mathrm r}(b+c)\le k_{\mathrm r}$, equation (\ref{a}) gives
\begin{equation}
\frac{d}{dt}\left(a\,e^{\sigma t}\right)\le k_{\mathrm r}e^{\sigma t}.
\end{equation}
Integrating from 0 to $t$ and using $a(0)=1$,
\begin{equation}
a(t)\le e^{-\sigma t}+\frac{k_{\mathrm r}}{\sigma}\left(1-e^{-\sigma t}\right).
\label{abound}
\end{equation}
This is small if $\sigma t\gg1$ and $k_{\mathrm r}\ll\sigma$. Combining the two requirements gives the window of kinetic control at high conversion:
\begin{equation}
\frac{1}{k_1+k_2}\ll t\ll\frac{1}{\max(k_{-1},k_{-2})}.
\label{window}
\end{equation}
Before this window the ratio is already $k_1/k_2$, but much of A may remain.

\subsection*{4. The fast and the slow rate}

To follow the ratio after the window, eliminate $a=1-b-c$ from (\ref{bc}):
\begin{equation}
\frac{d}{dt}\left(\begin{array}{c}b\\c\end{array}\right)=\left(\begin{array}{c}k_1\\k_2\end{array}\right)-M\left(\begin{array}{c}b\\c\end{array}\right),\qquad
M=\left(\begin{array}{cc}k_1+k_{-1}&k_1\\k_2&k_2+k_{-2}\end{array}\right).
\end{equation}
The relaxation rates are the eigenvalues of $M$. They solve $\lambda^2-S\lambda+P=0$, where the trace and the determinant are
\begin{equation}
S=\sigma+k_{-1}+k_{-2},\qquad P=k_1k_{-2}+k_2k_{-1}+k_{-1}k_{-2}.
\label{SP}
\end{equation}
The discriminant is
\begin{equation}
S^2-4P=(k_1+k_{-1}-k_2-k_{-2})^2+4k_1k_2>0 ,
\end{equation}
so the eigenvalues are real and distinct. Their sum $S$ and product $P$ are positive, so both are positive. Call them $\lambda_{\mathrm f}>\lambda_{\mathrm s}$. Deviations from the steady state decay, and equilibrium (\ref{eq}) is reached.

\textbf{Predict.} With small reverse constants, which simple combination should $\lambda_{\mathrm f}$ resemble?

Insert $\lambda=\sigma$ into the characteristic polynomial:
\begin{equation}
\sigma^2-S\sigma+P=k_{-1}k_{-2}-k_1k_{-1}-k_2k_{-2}.
\end{equation}
Premise 5 includes $k_{-2}<k_1$, so the right side is negative. A quadratic with positive leading coefficient is negative between its roots, hence $\lambda_{\mathrm s}<\sigma<\lambda_{\mathrm f}$. Since $\lambda_{\mathrm f}=S-\lambda_{\mathrm s}<S$,
\begin{equation}
\sigma<\lambda_{\mathrm f}<\sigma+k_{-1}+k_{-2},\qquad\mbox{so}\qquad \lambda_{\mathrm f}\approx k_1+k_2 .
\label{fast}
\end{equation}

The slow rate follows from the product of the roots, $\lambda_{\mathrm s}=P/\lambda_{\mathrm f}$. Define
\begin{equation}
\lambda_0=\frac{k_{-1}k_2+k_{-2}k_1}{k_1+k_2}.
\label{slow}
\end{equation}
Dividing the last term of $P$ by the sum of the first two gives $1/(K_1+K_2)$. Therefore
\begin{equation}
\lambda_{\mathrm s}=\lambda_0\,\frac{\sigma}{\lambda_{\mathrm f}}\left(1+\frac{1}{K_1+K_2}\right)\approx\lambda_0 ,
\end{equation}
because premise 5 makes $K_1$ and $K_2$ large and $\lambda_{\mathrm f}$ close to $\sigma$.

Equation (\ref{slow}) has a direct reading. A molecule of B returns to A with rate constant $k_{-1}$, and the forward branching sends the fraction $k_2/\sigma$ of such returns to C. The other term describes the opposite transfer.

\subsection*{5. The full time course}

Since $M$ has two distinct eigenvalues, $b$ has the form
\begin{equation}
b(t)=b_{\mathrm e}+\beta_{\mathrm f}e^{-\lambda_{\mathrm f}t}+\beta_{\mathrm s}e^{-\lambda_{\mathrm s}t}.
\end{equation}

\textbf{Predict.} Which two facts at $t=0$ fix the two amplitudes?

They are $b(0)=0$ and $b'(0)=k_1$:
\begin{equation}
\beta_{\mathrm f}+\beta_{\mathrm s}=-b_{\mathrm e},\qquad \lambda_{\mathrm f}\beta_{\mathrm f}+\lambda_{\mathrm s}\beta_{\mathrm s}=-k_1 .
\end{equation}
Solving this pair gives
\begin{equation}
\beta_{\mathrm f}=-\frac{k_1-\lambda_{\mathrm s}b_{\mathrm e}}{\lambda_{\mathrm f}-\lambda_{\mathrm s}},\qquad
\beta_{\mathrm s}=\frac{k_1-\lambda_{\mathrm f}b_{\mathrm e}}{\lambda_{\mathrm f}-\lambda_{\mathrm s}} .
\end{equation}
Multiplying numerator and denominator of (\ref{eq}) by $k_{-1}k_{-2}$ yields $b_{\mathrm e}=k_1k_{-2}/P$. With $P=\lambda_{\mathrm f}\lambda_{\mathrm s}$ the amplitudes become
\begin{equation}
\beta_{\mathrm f}=-\frac{k_1(\lambda_{\mathrm f}-k_{-2})}{\lambda_{\mathrm f}(\lambda_{\mathrm f}-\lambda_{\mathrm s})},\qquad
\beta_{\mathrm s}=\frac{k_1(\lambda_{\mathrm s}-k_{-2})}{\lambda_{\mathrm s}(\lambda_{\mathrm f}-\lambda_{\mathrm s})}.
\label{amps}
\end{equation}
Exchanging the labels 1 and 2 gives $c(t)$.

Now take the leading order in small reverse constants, holding $k_1/k_2$ and $k_{-1}/k_{-2}$ fixed. Let
\begin{equation}
b_0=\frac{k_1}{k_1+k_2},\qquad b_\infty=\frac{K_1}{K_1+K_2}=\frac{k_1k_{-2}}{k_1k_{-2}+k_2k_{-1}} .
\end{equation}
Replacing $\lambda_{\mathrm f}-\lambda_{\mathrm s}$ by $\sigma$ and $\lambda_{\mathrm s}$ by $\lambda_0$ in (\ref{amps}),
\begin{equation}
\beta_{\mathrm s}\approx\frac{k_1}{\sigma}\left(1-\frac{k_{-2}}{\lambda_0}\right)=b_0-b_\infty .
\end{equation}
For $t\gg1/\sigma$ the fast exponential has decayed, and
\begin{equation}
b(t)\approx b_\infty+(b_0-b_\infty)e^{-\lambda_0t},\qquad c(t)\approx1-b(t).
\label{stage}
\end{equation}
The fast stage delivers the kinetic mixture $b_0$; the slow stage carries it to the equilibrium mixture $b_\infty$.

\subsection*{6. Why the window closes at $1/k_{\mathrm r}$}

\textbf{Predict.} The mixture relaxes with rate $\lambda_0$. Does the ratio B/C also begin to change with relative rate $\lambda_0$?

Since $b+c\approx1$ in the slow stage, $d\ln R/dt=b'/[b(1-b)]$. Extrapolate (\ref{stage}) back to $t=0$, where $b=b_0$:
\begin{equation}
b'=-\lambda_0(b_0-b_\infty)=-\frac{k_1}{\sigma}(\lambda_0-k_{-2})=-\frac{k_1k_2}{\sigma^2}(k_{-1}-k_{-2}).
\end{equation}
Dividing by $b_0(1-b_0)=k_1k_2/\sigma^2$ gives
\begin{equation}
\left.\frac{d\ln R}{dt}\right|_{0}=-(k_{-1}-k_{-2}).
\label{drift}
\end{equation}
So the answer is no: the relative drift is the difference of the reverse constants. By contrast, $\lambda_0$ is their weighted mean,
\begin{equation}
\lambda_0=\frac{k_2}{\sigma}k_{-1}+\frac{k_1}{\sigma}k_{-2}\le k_{\mathrm r}.
\end{equation}
Suppose that $k_{-2}$ is so small that its term can be dropped. Then $1/\lambda_0$ exceeds $1/k_{-1}$ by the factor $\sigma/k_2$, which is large when C is the minor kinetic product. A small fractional loss of B is then a large fractional gain of C, and the ratio changes well before $1/\lambda_0$. This is why (\ref{window}) ends at $1/k_{\mathrm r}$, while $1/\lambda_0$ sets the time scale for approaching equilibrium.

\subsection*{7. When do the products change places?}

Suppose B leads at first, $k_1>k_2$, but C leads at equilibrium, $K_1<K_2$. Then $b_0>1/2>b_\infty$.

\textbf{Predict.} What value of $b$ marks the exchange of the lead?

In the slow stage it is $b=1/2$. Solving (\ref{stage}) for the time gives
\begin{equation}
t_\times=\frac{1}{\lambda_0}\ln\frac{b_0-b_\infty}{1/2-b_\infty}.
\label{cross}
\end{equation}

\subsection*{8. Illustration: a cis-rich initial product from 1-butene}

Let A be 1-butene, B cis-2-butene and C trans-2-butene, over a catalyst of constant activity. The network and its constants form a model system. The assumed forward constants are $k_1=6$ and $k_2=2$, and the assumed reverse constants are $k_{-1}=0.03$ and $k_{-2}=0.005$, all in s$^{-1}$. They give $K_1=200$ and $K_2=400$.

\textbf{Predict.} Find the initial and final cis/trans ratios and the window before reading on.

The ratio starts at $k_1/k_2=3.00$ and ends at $K_1/K_2=0.500$. The model product is thus cis-rich at first and trans-rich at equilibrium. The three times are
\begin{equation}
\frac1\sigma=0.125\ \mathrm{s},\qquad \frac1{k_{\mathrm r}}=33.3\ \mathrm{s},\qquad \frac1{\lambda_0}=88.9\ \mathrm{s}.
\end{equation}
The amplitudes (\ref{amps}), with the roots of the quadratic, give this time course:

\begin{center}
\begin{tabular}{rrrrr}
time (s) & 1-butene (\%) & cis (\%) & trans (\%) & cis/trans\\
\hline
0.02 & 85.22 & 11.09 & 3.70 & 3.00\\
1 & 0.33 & 74.35 & 25.33 & 2.94\\
20 & 0.27 & 66.47 & 33.26 & 2.00\\
600 & 0.17 & 33.33 & 66.51 & 0.501
\end{tabular}
\end{center}

In the first row the ratio is already kinetic, although most of the 1-butene remains. The second row lies inside the window: the 1-butene is nearly consumed, and the ratio has dropped by 2.1 per cent from its initial value. The third time is still shorter than $1/\lambda_0$, yet the ratio has clearly left its kinetic value, in line with (\ref{drift}). The last row is close to equilibrium.

Equation (\ref{cross}) places the exchange of the lead at $t_\times=81.4$~s. In this model, stopping at 1~s yields the cis-rich kinetic mixture, and waiting until 600~s yields the trans-rich thermodynamic one.